# Why Uniformly Charged Parallel Dislocations Make Carrier Mobility Anisotropic: a numerical check

```python
# RESULT UNDER TEST: a uniformly charged straight line along z turns only the
# transverse momentum of a carrier. A parallel array therefore leaves the axial
# mobility at its background value mu0 and lowers the transverse mobility to
#   mu0 * integral w exp(-w) dw / (1 + tau0 * N * v * sigma(w)).
# w: transverse energy / kT, v: transverse speed, N: lines per area,
# sigma: transport width of one line, tau0: background collision time.
# Reduced units: length R (depletion radius), energy kT, speed sqrt(kT/m).
# u: line-charge energy e^2 Lambda/(2 pi eps) divided by kT.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.special import jv, yv

rng = np.random.default_rng(12)

# ---------- example: rough round values for deformed n-type germanium ----------
temperature = 77.0            # K
donors = 5e21                 # m^-3
line_density = 4e12           # m^-2
charge_spacing = 8e-9         # m
mobility0 = 2.0               # m^2/Vs
eps_rel = 16.2
m_long, m_trans = 1.59, 0.082   # in electron masses
mass_rel = 3 / (1 / m_long + 2 / m_trans)
mass = mass_rel * const.m_e
kT = const.k * temperature
eps = eps_rel * const.epsilon_0
radius = np.sqrt(1 / (charge_spacing * np.pi * donors))
line_energy = const.e**2 / (2 * np.pi * eps * charge_spacing)
u = line_energy / kT
v_thermal = np.sqrt(kT / mass)
tau0 = mobility0 * mass / const.e
tau_red = tau0 * v_thermal / radius
phi = np.pi * radius**2 * line_density     # depleted area fraction
d_red = charge_spacing / radius


def depletion(r):
    return u * (-np.log(r) - 0.5 + r**2 / 2)


def transport_width(energy, potential, edge, nodes=80):
    """Classical width: integral of 1 - cos(deflection) over impact parameter."""
    x, g = np.polynomial.legendre.leggauss(nodes)
    s, g = 0.5 * (x + 1), 0.5 * g
    b = edge * s
    low, high = np.full(nodes, -40.0), np.full(nodes, np.log(edge))
    for _ in range(70):                       # turning point by bisection
        mid = 0.5 * (low + high)
        r = np.exp(mid)
        inside = 1 - potential(r) / energy - (b / r)**2 < 0
        low, high = np.where(inside, mid, low), np.where(inside, high, mid)
    inv_turn = np.exp(-high)[:, None]
    span = inv_turn - 1 / edge
    inv_r = inv_turn - span * s**2
    f = 1 - potential(1 / inv_r) / energy - (b[:, None] * inv_r)**2
    swept = (g * 2 * span * s * b[:, None] / np.sqrt(np.maximum(f, 1e-14))).sum(1)
    angle = np.pi - 2 * (np.arcsin(b / edge) + swept)
    return 2 * edge * np.sum(g * (1 - np.cos(angle)))


# ---------- transport width: limit, convergence, quantum phase shifts ----------
hard_limit = transport_width(1e-4 * u, depletion, 1.0)
assert abs(hard_limit / (8 / 3) - 1) < 0.04
test_energy = 2.0
width_classical = transport_width(test_energy, depletion, 1.0)
width_fine = transport_width(test_energy, depletion, 1.0, 160)
assert abs(width_fine / width_classical - 1) < 2e-3


def quantum_width(energy):
    """Radial Schroedinger equation (Numerov) matched to free waves outside."""
    k = radius * np.sqrt(2 * mass * energy * kT) / const.hbar
    m = np.arange(0, 46)
    h = 0.0005
    r = 0.02 + h * np.arange(2061)
    pot = np.where(r < 1, depletion(r), 0.0)
    q = (m**2 - 0.25) / r[:, None]**2 + k**2 * (pot[:, None] / energy - 1)
    c = h * h / 12
    wave = np.zeros((r.size, m.size))
    wave[1] = 1e-80
    for i in range(1, r.size - 1):
        wave[i + 1] = (2 * wave[i] * (1 + 5 * c * q[i])
                       - wave[i - 1] * (1 - c * q[i - 1])) / (1 - c * q[i + 1])
    ia, ib = 1960, 2060
    ratio = (wave[ia] / np.sqrt(r[ia])) / (wave[ib] / np.sqrt(r[ib]))
    top = jv(m, k * r[ia]) - ratio * jv(m, k * r[ib])
    bottom = yv(m, k * r[ia]) - ratio * yv(m, k * r[ib])
    delta = np.arctan(top / bottom)
    return k, 4 / k * np.sum(np.sin(np.diff(delta))**2)


k_red, width_quantum = quantum_width(test_energy)
assert abs(width_quantum / width_classical - 1) < 0.05

# ---------- thermal average of the transverse relaxation time ----------
x_leg, g_leg = np.polynomial.legendre.leggauss(40)
root_w = 2.5 * (x_leg + 1)
weight = 2.5 * g_leg * 2 * root_w**3 * np.exp(-root_w**2)
assert abs(weight.sum() - 1) < 1e-6
widths = np.array([transport_width(s * s, depletion, 1.0) for s in root_w])


def kinetic_ratio(tau, fraction, sigma):
    rate = fraction / np.pi * np.sqrt(2) * root_w * sigma
    return np.sum(weight / (1 + tau * rate))


ratio = kinetic_ratio(tau_red, phi, widths)
rate_lines = phi / np.pi * np.sqrt(2) * root_w * widths
mobility_lines = mobility0 * np.sum(weight / rate_lines) / tau_red


# ---------- real-space motion through random arrays of lines ----------
def simulate(fraction, tau, window, n_windows, n=3000, lines=8, dt=0.04):
    """Transverse diffusion time / tau from mean-square displacement."""
    box = np.sqrt(lines * np.pi / fraction)
    ox, oy = np.zeros((n, lines)), np.zeros((n, lines))
    todo = np.arange(n)
    while todo.size:      # joint Boltzmann sampling of carrier and lines
        ox[todo] = box * (rng.random((todo.size, lines)) - 0.5)
        oy[todo] = box * (rng.random((todo.size, lines)) - 0.5)
        r = np.sqrt(ox[todo]**2 + oy[todo]**2)
        energy = np.where(r < 1, depletion(np.maximum(r, 1e-9)), 0.0).sum(1)
        todo = todo[rng.random(todo.size) > np.exp(-energy)]
    px, py = np.zeros(n), np.zeros(n)
    vx, vy = rng.standard_normal((2, n))
    redraw = 1 - np.exp(-dt / tau)
    steps = int(round(window / dt))
    squares = []
    for _ in range(n_windows):
        sx, sy = px.copy(), py.copy()
        for _ in range(steps):
            dx, dy = px[:, None] - ox, py[:, None] - oy
            dx -= box * np.rint(dx / box)
            dy -= box * np.rint(dy / box)
            r2 = np.maximum(dx * dx + dy * dy, 1e-3)
            push = u * dt * np.maximum(1 / r2 - 1, 0)
            vx += (push * dx).sum(1)
            vy += (push * dy).sum(1)
            px += vx * dt
            py += vy * dt
            hit = np.flatnonzero(rng.random(n) < redraw)
            vx[hit] = rng.standard_normal(hit.size)
            vy[hit] = rng.standard_normal(hit.size)
        squares.append(0.5 * ((px - sx)**2 + (py - sy)**2))
    squares = np.array(squares)
    t = steps * dt
    msd = squares.mean()
    error = squares.std() / np.sqrt(squares.size) / (2 * t * tau)
    return (t - np.sqrt(t * t - 2 * msd)) / 2 / tau, error


dilute_phi, dilute_tau = 0.04, 12.0
dilute_kinetic = kinetic_ratio(dilute_tau, dilute_phi, widths)
dilute_sim, dilute_err = simulate(dilute_phi, dilute_tau, 20 * dilute_tau, 1)
assert abs(dilute_sim - dilute_kinetic) < 0.06   # sampling and finite density
assert dilute_sim < 0.85
example_sim, example_err = simulate(phi, tau_red, 25 * tau_red, 5)
assert example_sim < 0.97

# ---------- axial kicks from explicit point charges on the line ----------
n_path, n_charge, dt = 300, 242, 0.008
half = n_charge * d_red / 2
sites = (np.arange(n_charge) + 0.5) * d_red - half
coupling = u * d_red / 2
impact = rng.uniform(-1, 1, n_path)
speed = np.linalg.norm(rng.standard_normal((3, n_path)), axis=0)  # flux weighted
x, y, z = -np.sqrt(1 - impact**2), impact.copy(), np.zeros(n_path)
vx, vy, vz = speed.copy(), np.zeros(n_path), rng.standard_normal(n_path)
kick, ends = np.zeros((n_path, n_charge)), np.zeros(n_path)
for _ in range(700):
    x += vx * dt / 2
    y += vy * dt / 2
    z += vz * dt / 2
    rho2 = x * x + y * y
    active = dt * (rho2 < 1)
    push = u * dt * np.maximum(1 / rho2 - 1, 0)
    vx += push * x
    vy += push * y
    dz = z[:, None] - sites
    q = rho2[:, None] + dz * dz
    kick += coupling * dz / (q * np.sqrt(q)) * active[:, None]
    # force of a uniform segment of equal length: removes the finite-row ends
    ends += coupling / d_red * active * (1 / np.sqrt(rho2 + (z - half)**2)
                                         - 1 / np.sqrt(rho2 + (z + half)**2))
    x += vx * dt / 2
    y += vy * dt / 2
    z += vz * dt / 2
transverse_sq = np.mean(((vx - speed)**2 + vy**2) / 2)
row_ratio = np.mean((kick.sum(1) - ends)**2) / transverse_sq
sparse_ratio = np.mean((11 * kick[:, 5::11].sum(1) - ends)**2) / transverse_sq
random_ratio = np.mean((kick**2).sum(1)) / transverse_sq
assert row_ratio < 1e-3
assert sparse_ratio > 10 * row_ratio
assert random_ratio > 10 * row_ratio

# ---------- thermal tail of the depletion edge: Poisson-Boltzmann ----------
edge = 6.0
lx = np.linspace(np.log(1e-3), np.log(edge), 600)
h, r2 = lx[1] - lx[0], np.exp(2 * lx)
matrix = (np.diag(np.full(599, 1.0), 1) - 2 * np.eye(600)
          + np.diag(np.full(599, 1.0), -1)) / h**2
matrix[0] = 0
matrix[0, :3] = np.array([-3, 4, -1]) / (2 * h)
matrix[-1] = 0
matrix[-1, -1] = 1
v = np.where(r2 < 1, depletion(np.exp(lx)), 0.0)
for _ in range(80):
    source = 2 * u * r2 * (1 - np.exp(-v))
    slope = 2 * u * r2 * np.exp(-v)
    source[0], source[-1], slope[0], slope[-1] = -u * (1 - r2[0]), 0, 0, 0
    change = np.linalg.solve(matrix - np.diag(slope), source - matrix @ v)
    v = v + change
    if np.max(np.abs(change)) < 1e-9:
        break
assert np.max(np.abs(change)) < 1e-6
screen = 2 * r2 * (1 - np.exp(-v))
assert abs(h * (screen.sum() - 0.5 * (screen[0] + screen[-1])) - 1) < 0.01
spline = CubicSpline(lx, v)


def thermal_potential(r):
    lr = np.log(r)
    return spline(np.clip(lr, lx[0], lx[-1])) + u * np.maximum(lx[0] - lr, 0)


widths_tail = np.array([transport_width(s * s, thermal_potential, edge)
                        for s in root_w])
ratio_tail = kinetic_ratio(tau_red, phi, widths_tail)

# ---------- tilted valleys: p_z is kept, but part of v_z is not ----------
line = np.array([1, 1, 0]) / np.sqrt(2)
kept, full = [], []
for axis in ([1, 1, 1], [1, 1, -1], [1, -1, 1], [-1, 1, 1]):
    a = np.array(axis) / np.sqrt(3)
    tensor = m_trans * np.eye(3) + (m_long - m_trans) * np.outer(a, a)
    kept.append(1 / (line @ tensor @ line))
    full.append(line @ np.linalg.inv(tensor) @ line)
    if axis == [1, 1, 1]:
        p = rng.multivariate_normal(np.zeros(3), tensor, 200000)
        pz, vel = p @ line, p @ np.linalg.inv(tensor) @ line
        sampled = np.mean(pz * vel)**2 / np.mean(pz**2)
        assert abs(sampled / kept[0] - 1) < 0.04    # sampling error
        assert kept[0] < 0.5 * full[0]
relaxable = 1 - np.mean(kept) / np.mean(full)
axial_tilt = 1 - relaxable * (1 - ratio)
m_dos = (m_long * m_trans**2)**(1 / 3) * const.m_e
band_states = 8 * (m_dos * kT / (2 * np.pi * const.hbar**2))**1.5

# ---------- printed numbers ----------
nm, cm2 = 1e9, 1e4
print(f"temperature: {temperature:.0f} K")
print(f"donor density: {donors*1e-6:.1e} cm^-3")
print(f"dislocation density: {line_density*1e-4:.1e} cm^-2")
print(f"spacing of trapped electrons: {charge_spacing*nm:.1f} nm")
print(f"relative permittivity: {eps_rel:.1f}")
print(f"valley masses, long and transverse: {m_long}, {m_trans} m_e")
print(f"conductivity mass: {mass_rel:.3f} m_e")
print(f"thermal energy kT: {kT/const.e*1e3:.2f} meV")
print(f"line energy U: {line_energy/const.e*1e3:.1f} meV")
print(f"U/kT: {u:.2f}")
print(f"depletion radius R: {radius*nm:.1f} nm")
print(f"depleted area fraction: {phi:.3f}")
print(f"background time tau0: {tau0*1e12:.2f} ps")
print(f"thermal speed sqrt(kT/m): {v_thermal:.2e} m/s")
print(f"background path speed*tau0: {tau_red*radius*nm:.0f} nm")
print(f"slow-carrier width / R: {hard_limit:.3f} (hard: {8/3:.3f})")
print(f"width at E=2kT, classical: {width_classical*radius*nm:.1f} nm")
print(f"width at E=2kT, quantum: {width_quantum*radius*nm:.1f} nm")
print(f"shift of width, doubled mesh: {abs(width_fine/width_classical-1):.1e}")
print(f"kR at E=2kT: {k_red:.1f}")
print(f"axial mobility, uniform lines: {mobility0*cm2:.0f} cm^2/Vs")
print(f"transverse mobility, lines alone: {mobility_lines*cm2:.3g} cm^2/Vs")
print(f"transverse mobility, total: {mobility0*ratio*cm2:.0f} cm^2/Vs")
print(f"transverse/axial, kinetic: {ratio:.3f}")
print(f"axial/transverse, kinetic: {1/ratio:.3f}")
print(f"transverse/axial, simulated: {example_sim:.3f} +- {example_err:.3f}")
print(f"dilute test area fraction: {dilute_phi:.2f}")
print(f"dilute test tau0 in R/speed: {dilute_tau:.0f}")
print(f"dilute transverse/axial, kinetic: {dilute_kinetic:.3f}")
print(f"dilute, simulated: {dilute_sim:.3f} +- {dilute_err:.3f}")
print(f"axial/transverse friction, even row (small sample, far below thermal average): {row_ratio:.1e}")
print(f"same, row with spacing {11*charge_spacing*nm:.0f} nm: {sparse_ratio:.1e}")
print(f"same, uncorrelated charges: {random_ratio:.3f}")
print(f"Debye length: {radius*nm/np.sqrt(2*u):.1f} nm")
print(f"transverse/axial with thermal tail: {ratio_tail:.3f}")
print(f"relaxable part of axial inverse mass: {relaxable:.3f}")
print(f"axial mobility factor, tilted valleys: {axial_tilt:.3f}")
print(f"donors / band density of states: {donors/band_states:.4f}")
print("no test failed")
```

It prints:

```
temperature: 77 K
donor density: 5.0e+15 cm^-3
dislocation density: 4.0e+08 cm^-2
spacing of trapped electrons: 8.0 nm
relative permittivity: 16.2
valley masses, long and transverse: 1.59, 0.082 m_e
conductivity mass: 0.120 m_e
thermal energy kT: 6.64 meV
line energy U: 22.2 meV
U/kT: 3.35
depletion radius R: 89.2 nm
depleted area fraction: 0.100
background time tau0: 1.36 ps
thermal speed sqrt(kT/m): 9.87e+04 m/s
background path speed*tau0: 135 nm
slow-carrier width / R: 2.642 (hard: 2.667)
width at E=2kT, classical: 94.7 nm
width at E=2kT, quantum: 94.6 nm
shift of width, doubled mesh: 1.9e-12
kR at E=2kT: 18.2
axial mobility, uniform lines: 20000 cm^2/Vs
transverse mobility, lines alone: 2.2e+05 cm^2/Vs
transverse mobility, total: 18297 cm^2/Vs
transverse/axial, kinetic: 0.915
axial/transverse, kinetic: 1.093
transverse/axial, simulated: 0.881 +- 0.007
dilute test area fraction: 0.04
dilute test tau0 in R/speed: 12
dilute transverse/axial, kinetic: 0.772
dilute, simulated: 0.777 +- 0.015
axial/transverse friction, even row (small sample, far below thermal average): 6.8e-11
same, row with spacing 88 nm: 5.0e-02
same, uncorrelated charges: 0.112
Debye length: 34.5 nm
transverse/axial with thermal tail: 0.891
relaxable part of axial inverse mass: 0.214
axial mobility factor, tilted valleys: 0.982
donors / band density of states: 0.0037
no test failed
```
